\section*{Ion-sound limitation and core--halo stratification}

\subsection*{Notation}

A plane discharge is symmetric about $x=0$, and $x$ is counted outward. The densities of electrons, negative ions and positive ions are $n_e$, $n_-$ and $n_+$. The positive ions have mass $M$ and mean velocity $u$, and their flux is $\Gamma=n_+u$. Temperatures $T_e$ and $T_-$ are in volts, so that $eT_e$ and $eT_-$ are energies. The potential is $\Phi$, and
\begin{equation}
\alpha=\frac{n_-}{n_e},\qquad \gamma=\frac{T_e}{T_-}>1,\qquad
u_B=\left(\frac{eT_e}{M}\right)^{1/2},\qquad
\psi=\frac{\Phi(0)-\Phi(x)}{T_e}.
\end{equation}
The midplane values of $n_e$ and $\alpha$ are $n_0$ and $\alpha_0$. The ion-sound speed and the flux carried at that speed by a neutral plasma are
\begin{equation}
c_s=u_B\left(\frac{1+\alpha}{1+\gamma\alpha}\right)^{1/2},\qquad
\Gamma_s=n_+c_s=n_eu_B\,\frac{(1+\alpha)^{3/2}}{(1+\gamma\alpha)^{1/2}}.
\label{eq:limit}
\end{equation}
A flow is called subsonic where $u<c_s$, which is the same as $\Gamma<\Gamma_s$.

\subsection*{Statement}

\textbf{(a) Uniform electron density.} Let $n_e$ be held fixed and let $\gamma>3$. Then $\Gamma_s$ has a single minimum over $\alpha>0$, at
\begin{equation}
\alpha_m=\frac{\gamma-3}{2\gamma},\qquad
\Gamma_s(\alpha_m)=\frac{3\sqrt3}{2}\,\frac{\gamma-1}{\gamma^{3/2}}\,n_eu_B .
\label{eq:uniform}
\end{equation}
As $\gamma\to\infty$, $\alpha_m\to 1/2$, and the ratio of the minimum to $(3\sqrt3/2)\,n_e(eT_-/M)^{1/2}$ tends to 1.

\textbf{(b) Boltzmann electrons.} If $n_e$ follows the potential by its Boltzmann relation, $\Gamma_s$ has a minimum if and only if $\gamma>5+2\sqrt6$. The minimum lies at $\alpha_+$ and is accompanied by a maximum at $\alpha_-<\alpha_+$, where
\begin{equation}
\alpha_\pm=\frac{\gamma^2-6\gamma+1\pm(\gamma-1)\sqrt{\gamma^2-10\gamma+1}}{4\gamma^2}.
\label{eq:roots}
\end{equation}

\textbf{(c) Stratification.} Let $\gamma>5+2\sqrt6$ and $\alpha_0>\alpha_+$, and let premises 1--5 below hold. If the outflow $\Gamma$ exceeds $\Gamma_s(\alpha_+)$ somewhere in the core while $\alpha>\alpha_+$ there, then, unless a wall intervenes first, the neutral core ends at some $\alpha_1>\alpha_+$, where $\Gamma=\Gamma_s(\alpha_1)=\Gamma_1$ and the electric field of the neutral solution diverges. A neutral plasma farther out is possible only if $\Gamma_1<\Gamma_s(\alpha_-)$. It is then a halo with $\alpha<\alpha_2$, where $\alpha_2$ is the root of $\Gamma_s(\alpha_2)=\Gamma_1$ between $\alpha_-$ and $\alpha_+$. Core and halo are separated by a space-charge layer whose potential drop exceeds
\begin{equation}
\Delta\Phi_{\min}=\frac{T_e}{\gamma-1}\ln\frac{\alpha_1}{\alpha_2}.
\label{eq:step}
\end{equation}
If no neutral plasma follows, the layer extends to the wall.

\subsection*{Premises}

\begin{enumerate}
\item The state is steady. There is one species of positive ion, and all ions are singly charged. The pressure of the positive ions is left out of their momentum balance.
\item Electrons and negative ions obey Boltzmann relations with uniform $T_e$ and $T_-$.
\item Positive ions are created at rest at a rate $G$ per volume and are lost at the walls alone. In the core $G$ has a positive lower bound $G_0$, and elsewhere $G\ge0$. Collisions with the gas slow the ions at a frequency $\nu\ge0$.
\item Outside space-charge layers the plasma is neutral, $n_+=n_e+n_-$, and its flow is subsonic.
\item The potential does not rise in the outward direction.
\end{enumerate}

\subsection*{Proof of (a)}

With $n_e$ fixed, the logarithmic derivative of \eqref{eq:limit} is
\begin{equation}
\frac{d\ln\Gamma_s}{d\alpha}=\frac{3}{2(1+\alpha)}-\frac{\gamma}{2(1+\gamma\alpha)}
=\frac{2\gamma\alpha+3-\gamma}{2(1+\alpha)(1+\gamma\alpha)} .
\end{equation}
The denominator is positive. The numerator rises with $\alpha$ and changes from negative to positive at $\alpha_m=(\gamma-3)/(2\gamma)$, which is positive because $\gamma>3$. Hence $\alpha_m$ is the single minimum. There
\begin{equation}
1+\alpha_m=\frac{3(\gamma-1)}{2\gamma},\qquad 1+\gamma\alpha_m=\frac{\gamma-1}{2},
\end{equation}
and therefore
\begin{equation}
\frac{(1+\alpha_m)^3}{1+\gamma\alpha_m}
=\frac{27(\gamma-1)^3}{8\gamma^3}\,\frac{2}{\gamma-1}
=\frac{27(\gamma-1)^2}{4\gamma^3}.
\end{equation}
The square root, multiplied by $n_eu_B$, is the value in \eqref{eq:uniform}. Since $u_B\gamma^{-1/2}=(eT_-/M)^{1/2}$, this value equals $(3\sqrt3/2)\,n_e(eT_-/M)^{1/2}$ times $(\gamma-1)/\gamma$, and the last factor tends to 1.

\subsection*{Proof of (b)}

The Boltzmann relations are
\begin{equation}
n_e=n_0e^{-\psi},\qquad n_-=\alpha_0n_0e^{-\gamma\psi},\qquad
\alpha=\alpha_0e^{-(\gamma-1)\psi}.
\label{eq:boltz}
\end{equation}
Thus $\alpha$ falls as $\psi$ grows. Elimination of $\psi$ gives
\begin{equation}
\frac{n_e}{n_0}=h(\alpha)=\left(\frac{\alpha}{\alpha_0}\right)^{1/(\gamma-1)} .
\label{eq:h}
\end{equation}
With this factor in \eqref{eq:limit},
\begin{equation}
\frac{d\ln\Gamma_s}{d\ln\alpha}
=\frac{1}{\gamma-1}+\frac{3\alpha}{2(1+\alpha)}-\frac{\gamma\alpha}{2(1+\gamma\alpha)}
=\frac{Q(\alpha)}{2(\gamma-1)(1+\alpha)(1+\gamma\alpha)},
\end{equation}
where bringing the three terms to one denominator yields
\begin{equation}
Q(\alpha)=2\gamma^2\alpha^2-(\gamma^2-6\gamma+1)\alpha+2 .
\label{eq:Q}
\end{equation}
The discriminant of $Q$ factorises:
\begin{equation}
(\gamma^2-6\gamma+1)^2-16\gamma^2=(\gamma-1)^2(\gamma^2-10\gamma+1).
\end{equation}
For $\gamma>1$ it is positive if and only if $\gamma>5+2\sqrt6$, because the other zero of the last factor, $5-2\sqrt6$, is smaller than 1. In that range $\gamma^2+1>10\gamma$, so the sum of the roots is positive. Their product is $1/\gamma^2$, so both roots are positive, and they are \eqref{eq:roots}. For $\gamma\le5+2\sqrt6$, $Q$ does not change sign at any $\alpha>0$, and $\Gamma_s$ has no extremum.

Since $Q$ is negative between its roots and positive outside them, $\Gamma_s$ as a function of $\alpha$ has a maximum at $\alpha_-$ and a minimum at $\alpha_+$. Followed outward, that is with falling $\alpha$, $\Gamma_s$ decreases down to $\alpha_+$, increases down to $\alpha_-$, and then decreases to zero.

Statement (a) is recovered for large $\gamma$. By \eqref{eq:roots}, $\alpha_+\to1/2$. At fixed $\alpha_0$, \eqref{eq:h} then gives $n_e(\alpha_+)/n_0\to1$.

\subsection*{Proof of (c)}

\textbf{The field in a neutral region.} Continuity and momentum balance of the positive ions read
\begin{equation}
\frac{d(n_+u)}{dx}=G,\qquad
\frac{d(n_+u^2)}{dx}=n_+u_B^2\frac{d\psi}{dx}-\nu n_+u .
\label{eq:fluid}
\end{equation}
Ions created at rest add no term to the second balance. Subtracting $u$ times the first equation from the second gives
\begin{equation}
n_+u\frac{du}{dx}=n_+u_B^2\frac{d\psi}{dx}-\nu n_+u-uG .
\label{eq:mom}
\end{equation}
Neutrality and \eqref{eq:boltz} give
\begin{equation}
\frac{dn_+}{d\psi}=-(n_e+\gamma n_-)=-n_+\frac{1+\gamma\alpha}{1+\alpha}
=-n_+\frac{u_B^2}{c_s^2},
\label{eq:slope}
\end{equation}
so continuity becomes
\begin{equation}
\frac{du}{dx}=\frac{G}{n_+}+u\,\frac{u_B^2}{c_s^2}\frac{d\psi}{dx}.
\end{equation}
Inserting this into \eqref{eq:mom} and solving for the field,
\begin{equation}
\frac{d\psi}{dx}=\frac{u\,(\nu+2G/n_+)}{u_B^2\,(1-u^2/c_s^2)} .
\label{eq:field}
\end{equation}

\textbf{The core ends before $\alpha_+$.} In the core $u>0$ for $x>0$, because $\Gamma$ starts from zero at the midplane and grows. By \eqref{eq:field}, $\psi$ then increases outward as long as the flow is subsonic, so $\alpha$ falls. Suppose $\Gamma>\Gamma_s(\alpha_+)$ at a place where $\alpha>\alpha_+$. Farther out $\Gamma$ is no smaller. If the neutral solution reached $\alpha_+$, it would have $\Gamma>\Gamma_s$ there, against the condition of subsonic flow. Hence $\alpha$ stays above $\alpha_+$.

The solution cannot continue indefinitely either. Since $\Gamma\ge G_0x$, and since $\Gamma_s$ does not exceed its midplane value while $\alpha>\alpha_+$, the two become equal at a finite distance unless a wall intervenes. At this place, $\alpha=\alpha_1>\alpha_+$ and $u=c_s$. The numerator of \eqref{eq:field} is positive and its denominator tends to zero from above, so the field diverges. By Poisson's equation the charge density is $\varepsilon_0T_e\,d^2\psi/dx^2$. A field that diverges at a finite place makes this density unbounded, which contradicts neutrality. A space-charge layer must therefore begin at the core edge.

\textbf{What can follow.} Beyond the core edge the flux is at least $\Gamma_1$, and by premise 5 $\alpha$ is at most $\alpha_1$. A neutral subsonic state there needs
\begin{equation}
\Gamma_s(\alpha)>\Gamma\ge\Gamma_1,\qquad \alpha\le\alpha_1 .
\end{equation}
Just below $\alpha_1$ the function $\Gamma_s$ is smaller than $\Gamma_1$. By the course found in (b) it regains $\Gamma_1$ if and only if $\Gamma_s(\alpha_-)\ge\Gamma_1$, and it exceeds $\Gamma_1$ if and only if $\Gamma_s(\alpha_-)>\Gamma_1$. In the latter case the regain occurs at $\alpha_2$ with $\alpha_-<\alpha_2<\alpha_+$, and all admissible states have $\alpha<\alpha_2$. From \eqref{eq:boltz}, passing from $\alpha_1$ to $\alpha_2$ takes an increase of $\psi$ by $\ln(\alpha_1/\alpha_2)/(\gamma-1)$. Multiplication by $T_e$ gives \eqref{eq:step}. No neutral subsonic state lies between the two values, so this drop belongs to the layer. This proves (c).

\subsection*{The edge of a core without gas friction}

For $\nu=0$ the values of $\alpha_1$ and $\Gamma_1/(n_0u_B)$ at the core edge follow from $\gamma$ and $\alpha_0$ alone. The pressure of the negative species is $P=eT_en_e+eT_-n_-$, and \eqref{eq:boltz} gives $dP/d\psi=-eT_en_+$. The momentum balance in \eqref{eq:fluid} then integrates, with $u=0$ at the midplane, to $Mn_+u^2+P=P(0)$, or
\begin{equation}
\left(\frac{\Gamma}{n_0u_B}\right)^2
=h(1+\alpha)\left[1+\frac{\alpha_0}{\gamma}-h\left(1+\frac{\alpha}{\gamma}\right)\right].
\label{eq:flux}
\end{equation}
The quantity $D=n_+(u^2-c_s^2)/(n_0u_B^2)$ is
\begin{equation}
D(\alpha)=1+\frac{\alpha_0}{\gamma}-h\left(1+\frac{\alpha}{\gamma}\right)
-h\,\frac{(1+\alpha)^2}{1+\gamma\alpha}.
\label{eq:D}
\end{equation}
It is negative at the midplane. Differentiation along \eqref{eq:boltz} gives
\begin{equation}
\frac{dD}{d\psi}=h\,\frac{(1+\alpha)\,Q(\alpha)}{(1+\gamma\alpha)^2},
\end{equation}
with the same $Q$ as in \eqref{eq:Q}. For $\alpha>\alpha_+$ it is positive, so $D$ rises steadily outward. Unless a wall intervenes first, the core therefore reaches the ion-sound limit at an $\alpha_1>\alpha_+$ if and only if $D(\alpha_+)>0$, and $\alpha_1$ is the single root of $D$ between $\alpha_+$ and $\alpha_0$.

\subsection*{Illustration: CF$_4$ inductive discharge}

A plane model of an inductive discharge in CF$_4$ at 3 mTorr has CF$_3^+$, of mass 69 amu, as its one positive ion. The following parameters are assumed: $T_e=$ 3 V, $T_-=$ 0.05 V, $n_0=$ 10¹⁶ m$^{-3}$, $\alpha_0=$ 5, a gas temperature of 600 K, and an ionisation coefficient $K=$ 5 × 10⁻¹⁶ m$^3$/s. Gas friction on the positive ions is left out, and $G=Kn_gn_e$. The wall is taken to lie beyond the core edge. The ideal-gas law gives a gas density $n_g=$ 4.83 × 10¹⁹ m$^{-3}$.

Here $\gamma=$ 60.0, which exceeds $5+2\sqrt6$, and $u_B=$ 2.05 km/s. With $n_e=n_0$ throughout, \eqref{eq:uniform} places the minimum at $\alpha_m=$ 0.475 with $\Gamma_s=$ 0.330 $n_0u_B$. Boltzmann electrons give the extrema

\begin{center}
\begin{tabular}{lcc}
 & $\alpha$ & $\Gamma_s/(n_0u_B)$\\
minimum, $\alpha_+$ & 0.450 & 0.317\\
maximum, $\alpha_-$ & 6.18 × 10⁻⁴ & 0.844
\end{tabular}
\end{center}

Equation \eqref{eq:D} gives $D(\alpha_+)=$ 0.0440. This is positive, so the core meets the ion-sound limit before $\alpha_+$. The root of $D$ is $\alpha_1=$ 1.81, and the outflow there is
\begin{center}
$\Gamma_1=$ 0.442 $n_0u_B=$ 9.05 × 10¹⁸ m$^{-2}$\,s$^{-1}$.
\end{center}
It lies above the minimum of $\Gamma_s$ and below the maximum. The core thus ends abruptly, and a halo is admissible.

The distance $x_1$ of the core edge from the midplane follows from $d\Gamma/dx=Kn_gn_e$. In the core $n_e$ lies between $h(\alpha_1)n_0$ and $n_0$, hence
\begin{equation}
\frac{\Gamma_1}{Kn_gn_0}<x_1<\frac{\Gamma_1}{Kn_gn_0\,h(\alpha_1)} .
\end{equation}
The bounds are 3.75 cm and 3.82 cm.

The halo side of the equation $\Gamma_s(\alpha_2)=\Gamma_1$ gives $\alpha_2=$ 0.0753. If a halo follows, the ratio of negative ions to electrons falls across the layer from 1.81 to less than 0.0753, and by \eqref{eq:step} the potential drops by more than 0.162 V.